# Inchworm recursion and its reduction to NCA and OCA

## 1. Premises and conventions

Units: $\hbar=1$. Imaginary time $t\ge 0$ is measured in inverse energy. Later operators stand to the left.

The impurity model is
$$H=H_{\rm loc}+H_b+V,\qquad H_b=\sum_k\varepsilon_k c_k^\dagger c_k,\qquad V=\sum_a\left(d_a^\dagger f_a+f_a^\dagger d_a\right),\qquad f_a=\sum_k V_{ak}c_k .$$

- $a$ labels orbital and spin. $H_{\rm loc}$ acts on the impurity, is even in fermion operators and contains the interaction.
- The bath has finitely many levels. Energies are measured from the chemical potential.
- $\langle Y\rangle={\rm Tr}_b(\rho_bY)$ with $\rho_b=e^{-\beta H_b}/{\rm Tr}_b\,e^{-\beta H_b}$. This partial trace leaves an operator on the impurity.

The bare and the full restricted propagator are
$$g(t)=e^{-tH_{\rm loc}},\qquad G(t)=\langle e^{tH_b}e^{-tH}\rangle .$$
Both are matrices in the many-body space of the impurity.

**Task.** Given $G$ on $[0,t]$, find $G(t+\delta)$. Then let $\delta\to0$.

## 2. Hybridization expansion

The operator $\mathcal U(t)=e^{tH_b}e^{-tH}$ obeys
$$\frac{d\mathcal U}{dt}=-\left[H_{\rm loc}+V(t)\right]\mathcal U,\qquad V(t)=e^{tH_b}Ve^{-tH_b},$$
because $H_{\rm loc}$ commutes with $H_b$. Iteration gives
$$\mathcal U(T)=\sum_n(-1)^n\int_{0<s_1<\dots<s_n<T}g(T-s_n)V(s_n)g(s_n-s_{n-1})\cdots V(s_1)g(s_1).$$

Write $V=\sum_xD_xB_x$ with $x=(a,\pm)$:
$$D_{a+}=d_a^\dagger,\quad B_{a+}=f_a,\qquad D_{a-}=d_a,\quad B_{a-}=-f_a^\dagger .$$
The minus sign comes from $f_a^\dagger d_a=-d_af_a^\dagger$.

**Signs.**

1. An odd number of bath operators averages to zero, so $n=2m$ and $(-1)^n=1$.
2. Moving all $B$ to the right of all $D$ costs $n(n-1)/2=m(2m-1)$ exchanges, hence a factor $(-1)^m$.
3. Wick's theorem holds for the Gaussian state $\rho_b$. It turns $\langle B_{x_n}(s_n)\cdots B_{x_1}(s_1)\rangle$ into a sum over pairings. Each pairing has the sign $(-1)^c$, where $c$ is its number of crossings.

Give one factor $-1$ from item 2 to each pair. A line from an earlier vertex $y$ to a later vertex $x$ then carries
$$\Lambda_{xy}(s)=-\langle B_x(s)B_y(0)\rangle .$$
Its nonzero components are
$$\Lambda_{a+,b-}(s)=\langle f_a(s)f_b^\dagger(0)\rangle,\qquad \Lambda_{a-,b+}(s)=\langle f_a^\dagger(s)f_b(0)\rangle .$$
Off-diagonal hybridization means that components with $a\ne b$ are nonzero.

The expansion is therefore
$$G(T)=\sum_m\sum_{\rm pairings}(-1)^{c}\int_{0<s_1<\dots<s_{2m}<T}\sum_{\{x\}}\Big(\prod_{\rm lines}\Lambda\Big)\,g(T-s_{2m})D_{x_{2m}}\cdots D_{x_1}g(s_1).\tag{1}$$
Since $\rho_b$ commutes with $H_b$, $\Lambda$ depends on time differences. The sum of all diagrams on any interval of length $s$ is thus $G(s)$.

**Convergence.** Let $E_0$ be the lowest eigenvalue of $H_{\rm loc}$ and $C=\max_{0\le s\le T}\sum_{xy}|\Lambda_{xy}(s)|$. Use $\lVert D_x\rVert=1$ and $\lVert g(s)\rVert=e^{-sE_0}$. There are $(2m-1)!!$ pairings and the time domain has volume $T^{2m}/(2m)!$. The sum of norms is at most
$$e^{-TE_0}\sum_m\frac{(2m-1)!!}{(2m)!}(CT^2)^m=e^{-TE_0}\sum_m\frac{(CT^2)^m}{2^mm!}=e^{-TE_0+CT^2/2}.$$
The series converges absolutely, so diagrams may be regrouped.

## 3. Clusters do not interleave

Two lines cross if their end points alternate in time. A **cluster** is a set of lines connected through a chain of crossings, taken as large as possible.

**Lemma.** Two different clusters $A$ and $B$ have no vertices $p<q<r<u$ with $p,r\in A$ and $q,u\in B$.

*Proof.* Draw each line as a semicircle above the time axis. Two semicircles meet exactly when their lines cross, so each cluster is a path-connected set. If such vertices existed, a path in $A$ would join $p$ to $r$ and a path in $B$ would join $q$ to $u$, both in the upper half-plane. Their end points alternate on the boundary, so the paths meet. A line of $A$ then crosses a line of $B$, and the two clusters are one. This is a contradiction. $\square$

## 4. The inchworm recursion

Put $T=t+\delta$ and call $(t,t+\delta]$ the window. In each diagram of (1), sort the clusters:

- **retained**: at least one vertex lies in the window;
- **absorbed**: all vertices lie in $[0,t]$.

**Absorbed clusters sit in single gaps.** Suppose a retained vertex $q$ lay between two vertices $p<q<r$ of an absorbed cluster. The cluster of $q$ also has a vertex $u>t\ge r$. Then $p<q<r<u$ contradicts the lemma. Each absorbed cluster therefore lies between two neighbouring retained vertices, or between one of them and an end of $[0,t]$.

**The sum factorizes.** Absorbed lines cross no retained line, nor any line in another gap. The factor $(-1)^c$ is then a product over the retained part and the gaps. Conversely, any diagrams placed in the gaps before $t$ give a valid diagram with the same retained part. Summing over them replaces $g$ by $G$ in each gap before $t$. In the gap that contains $t$, the absorbed vertices end before $t$. The semigroup law $g(s'-v)=g(s'-t)g(t-v)$ splits it there. The result is
$$\mathcal G(s',s)=\begin{cases}G(s'-s), & s'\le t,\\ g(s'-t)\,G(t-s), & s\le t<s',\\ g(s'-s), & t<s,\end{cases}$$
$$G(t+\delta)=\sum_m\ \sum_{\text{retained pairings}}(-1)^c\int_{0<s_1<\dots<s_{2m}<t+\delta}\sum_{\{x\}}\Big(\prod\Lambda\Big)\,\mathcal G(t+\delta,s_{2m})D_{x_{2m}}\cdots D_{x_1}\mathcal G(s_1,0).\tag{2}$$

A pairing is retained if **every** cluster has a vertex in the window. Equivalently, each line is connected by crossings to a line that ends there, or ends there itself. The term $m=0$ is $g(\delta)G(t)$. The right side contains $G$ at arguments up to $t$, so (2) is a closed recursion.

**Check at finite $\delta$.** Take one spinless level and one bath level, both at zero energy, with coupling $v$. The bath level is empty or filled with probability $1/2$, so
$$G(t)=\tfrac12\left[1+\cosh(vt)\right]=1+\frac{v^2t^2}{4}+\frac{v^4t^4}{48}+\dots$$
Each line has weight $v^2/2$. The crossed pairing of two lines vanishes because it contains $dd$ or $d^\dagger d^\dagger$. At order $v^4$, (2) gives:

- no line: $t^4/48$;
- one line, with the $v^2$ part of $G$ in its gaps: $t^3\delta/12+t^2\delta^2/16$;
- two successive lines, $s_2>t$: $\frac14\left(t\delta^3/6+\delta^4/24\right)$;
- two nested lines, $s_3>t$: $\frac14\left(t^2\delta^2/4+t\delta^3/6+\delta^4/24\right)$.

The sum is $(t+\delta)^4/48$, as required.

## 5. The limit $\delta\to0$

**Two or more window vertices.** For $n=2m$ vertices, the corresponding part of the time domain has volume at most
$$\frac{1}{n!}\binom n2\delta^2T^{n-2}=\frac{\delta^2T^{n-2}}{2\,(n-2)!}.$$
Multiplied by $(2m-1)!!\,C^m$ and summed over $m$, this converges. These diagrams contribute $O(\delta^2)$.

**No window vertex.** $g(\delta)G(t)=(1-\delta H_{\rm loc})G(t)+O(\delta^2)$.

**One window vertex.** Each retained cluster needs its own window vertex, so there is one cluster. All retained lines are connected. As $\delta\to0$ the last vertex moves to $t$ and its integral gives a factor $\delta$.

Let $s$ be the first vertex of that cluster. The factor to its right is $G(s)$. Dividing by $\delta$ yields the pseudo-particle Dyson equation
$$\frac{dG(t)}{dt}=-H_{\rm loc}G(t)+\int_0^tds\,K(t-s)G(s),\qquad G(0)=1,\tag{3}$$
where $K=K_1+K_2+\dots$ and $K_m$ is the sum of connected pairings of $m$ lines. Its first vertex is at $0$, its last at $\tau$, and full propagators $G$ stand between vertices.

**One line: NCA.**
$$K_1(\tau)=\sum_{xy}\Lambda_{xy}(\tau)\,D_xG(\tau)D_y .\tag{4}$$

**Two lines: OCA.** Four vertices have three pairings: (21)(43) is successive, (41)(32) is nested and (42)(31) is crossed. The crossed one is connected and has $c=1$:
$$K_2(\tau)=-\int_{0<s_2<s_3<\tau}\sum_{\{x\}}\Lambda_{x_4x_2}(\tau-s_2)\Lambda_{x_3x_1}(s_3)\,D_{x_4}G(\tau-s_3)D_{x_3}G(s_3-s_2)D_{x_2}G(s_2)D_{x_1}.\tag{5}$$

The non-crossing approximation solves (3) with $K=K_1$. The one-crossing approximation solves it with $K=K_1+K_2$. In each case $G$ inside $K$ is the solution itself.

**Cost.** Take $N=t/\delta$ steps and evaluate the memory integral in (3) by direct summation. Step $n$ needs $n$ matrix products, in total $N(N+1)/2$. If $G$ depends on both of its times separately, there are already $N(N+1)/2$ propagators to find. In both cases the cost at fixed $\delta$ grows at least as $t^2$.

## 6. Illustration: two-orbital Kanamori defect

**Model.** A defect with two degenerate orbitals in a memory oxide couples to a fully spin-polarized electrode. All parameters are assumed: level energy $\varepsilon=$ −1.2 eV, $U=$ 2 eV, $J=$ 0.3 eV and $U'=U-2J$. The electrode is modelled by one spin-up level at the chemical potential, with assumed couplings $v_1=$ 0.3 eV and $v_2=$ 0.2 eV to the two orbitals.

The Kanamori spin-flip and pair-hopping terms are
$$-J\sum_{m\ne m'}d^\dagger_{m\uparrow}d_{m\downarrow}d^\dagger_{m'\downarrow}d_{m'\uparrow}+J\sum_{m\ne m'}d^\dagger_{m\uparrow}d^\dagger_{m\downarrow}d_{m'\downarrow}d_{m'\uparrow}=J\,X_\uparrow X_\downarrow,\qquad X_\sigma=d^\dagger_{1\sigma}d_{2\sigma}+d^\dagger_{2\sigma}d_{1\sigma},$$
by anticommutation. Hence
$$H_{\rm loc}=\varepsilon\sum_{m\sigma}n_{m\sigma}+U\sum_mn_{m\uparrow}n_{m\downarrow}+U'\sum_{m\ne m'}n_{m\uparrow}n_{m'\downarrow}+(U'-J)\sum_\sigma n_{1\sigma}n_{2\sigma}+JX_\uparrow X_\downarrow .$$
$H$ conserves the number of spin-down electrons. Take the sector with one of them: 8 impurity states, 16 with the bath level.

**Algebraic form.** The bath level has zero energy and occupation $1/2$ at any temperature. The line weights are constant in time:
$$\Lambda_{a+,b-}=\Lambda_{a-,b+}=\tfrac12v_av_b .$$
The component with $a\ne b$ is the off-diagonal hybridization. Define $D=v_1d_{1\uparrow}+v_2d_{2\uparrow}$ and $\hat G(z)=\int_0^\infty dt\,e^{-zt}G(t)$. As $H_b=0$ here,
$$\hat G(z)=\langle(z+H)^{-1}\rangle .$$
The Laplace transform of (3) is $z\hat G-1=-H_{\rm loc}\hat G+\hat K\hat G$, so
$$\hat K(z)=z+H_{\rm loc}-\hat G(z)^{-1}.$$
With constant $\Lambda$, (5) is a convolution of three propagators. Equations (4) and (5) become
$$\hat K_1=\tfrac12\left(D^\dagger\hat GD+D\hat GD^\dagger\right),$$
$$\hat K_2=-\tfrac14\left(D^\dagger\hat GD^\dagger\hat GD\hat GD+D^\dagger\hat GD\hat GD\hat GD^\dagger+D\hat GD^\dagger\hat GD^\dagger\hat GD+D\hat GD\hat GD^\dagger\hat GD^\dagger\right).$$

**Choice of $z$.** The lowest eigenvalue of $H$ in this sector is $E_{\min}=$ −1.54 eV. For ${\rm Re}\,z>-E_{\min}$ the Laplace integral converges and $\hat G$ has a positive definite Hermitian part. It is therefore invertible and $\hat K$ is analytic there. The value $z=$ 3 eV lies in this range.

**Numbers.** Insert the $\hat G$ obtained by inverting the 16-dimensional matrix $z+H$ into $\hat K_1$ and $\hat K_2$. The table lists the orbital off-diagonal element $\langle1{\uparrow}1{\downarrow}|\hat K|2{\uparrow}1{\downarrow}\rangle$ and the Frobenius norm of the missing part of $\hat K$.

| Kernel | Element (meV) | Norm of missing part (meV) |
|---|---|---|
| $\hat K_1$ | 9.1781 | 0.0835 |
| $\hat K_1+\hat K_2$ | 9.1644 | 0.0199 |
| $\hat K$ from inversion | 9.1610 | 0 |

The norm of $\hat K$ itself is 82.7 meV. Adding the crossed term lowers the norm of the missing part from 0.0835 meV to 0.0199 meV. What remains is the sum of connected diagrams with three or more lines, evaluated with the same $\hat G$.